# Choosing a Remote-Donor Disorder Potential for a Two-Dimensional Electron Gas

## One donor above a well-screened sheet

Put one donor of charge \(+e\) at a height \(d\) above a sheet of electrons that screens as well as a metal plane. The field below the sheet vanishes. Above it, the field is that of the donor and an image charge \(-e\) at depth \(d\). At lateral distance \(r\) the two normal components add to \(-2(e/4\pi\varepsilon)\,d/(r^2+d^2)^{3/2}\). By Gauss's law the sheet charge is \(\varepsilon\) times this field, so the extra electron density is

\[
\delta n_1(r)=\frac{d}{2\pi(r^2+d^2)^{3/2}} .
\]

Its integral over the plane is 1: one electron is drawn in to neutralize one donor.

A parabolic band with spin degeneracy 2 has the constant density of states \(D=m/\pi\hbar^2\). At zero temperature, local equilibrium requires \(n(\mathbf r)/D+U(\mathbf r)\) to be uniform, where \(U\) is the electron's potential energy. Hence \(U=-\delta n/D\), and one donor gives

\[
U_1(r)=-\frac{d}{2\pi D\,(r^2+d^2)^{3/2}} .
\]

The electron charge and the permittivity have dropped out. Electrostatics fixes the density, and the density of states converts it into energy.

Now scatter \(N\) donors independently and uniformly over a large area \(L^2\), with \(n_d=N/L^2\). Variances of independent contributions add. The squared mean of each contribution is negligible for large \(L\), so

\[
\sigma_0^2=n_d\int U_1^2\,d^2r
=\frac{n_d d^2}{4\pi^2D^2}\,2\pi\int_0^\infty\frac{r\,dr}{(r^2+d^2)^3}
=\frac{n_d}{8\pi D^2d^2},
\]

because the last integral is \(1/4d^4\). Thus

\[
\boxed{\;\sigma_0=\frac{\pi\hbar^2}{m}\,\frac{\sqrt{n_d/8\pi}}{d}\;}
\]

For GaAs take \(m=0.067\,m_e\), which gives \(1/D=3573\) meV nm². With \(n_d=3\times10^{11}\) cm⁻² \(=0.003\) nm⁻² and \(d=30\) nm,

\[
\sigma_0=3573\times\frac{\sqrt{0.003/8\pi}}{30}\ \text{meV}=1.30\ \text{meV}.
\]

This is the strong-screening value. A simulator that offers random remote-donor disorder needs further choices: a screening model, a cell, a grid and a donor distribution.

## The screening setting

Use Fourier components \(U(\mathbf r)=L^{-2}\sum_{\mathbf q}U_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}\) and \(\rho_{\mathbf q}=\sum_j e^{-i\mathbf q\cdot\mathbf r_j}\). With the electrons at \(z=0\) and the donors at \(z=d\), Poisson's equation for the electron energy is

\[
U''-q^2U=\frac{e^2}{\varepsilon}\left[\rho_{\mathbf q}\,\delta(z-d)-\delta n_{\mathbf q}\,\delta(z)\right].
\]

A source \(S\,\delta(z-z_0)\) produces \(-(S/2q)e^{-q|z-z_0|}\), whose slope jumps by \(S\) at \(z_0\). At the electron sheet, therefore,

\[
U_{\mathbf q}=-\frac{e^2}{2\varepsilon q}\left[e^{-qd}\rho_{\mathbf q}-\delta n_{\mathbf q}\right].
\]

Insert the Thomas-Fermi response \(\delta n_{\mathbf q}=-DU_{\mathbf q}\), define \(q_s=e^2D/2\varepsilon\), and collect the terms in \(U_{\mathbf q}\):

\[
U_{\mathbf q}=-w(q)\rho_{\mathbf q},\qquad
w(q)=\frac{e^2}{2\varepsilon}\,\frac{e^{-qd}}{q+q_s}.
\]

For \(q\ll q_s\), \(w=e^{-qd}/D\). This is the opening case again, so \(e^{-qd}\) is the transform of \(d/[2\pi(r^2+d^2)^{3/2}]\).

For independent donors, \(\langle|\rho_{\mathbf q}|^2\rangle\) has \(N\) diagonal terms equal to 1. The other terms average to zero for \(\mathbf q\ne0\). The variance is then

\[
\sigma^2=\frac{n_d}{L^2}\sum_{\mathbf q\ne0}w^2
\;\to\;\frac{n_d}{2\pi}\int_0^\infty q\,w^2\,dq .
\]

In the strong limit the weight is \(q\,e^{-2qd}\), whose mean wave vector is \(1/d\). The condition for strong screening is therefore \(q_sd\gg1\).

With relative permittivity 12.9, \(q_s=0.196\) nm⁻¹ and \(q_sd=5.9\), which is not very large. Put \(x=qd\) and \(s=q_sd\):

\[
\frac{\sigma^2}{\sigma_0^2}=4s^2\int_0^\infty\frac{x\,e^{-2x}}{(x+s)^2}dx .
\]

Write \(x=(x+s)-s\) and use \(\int_0^\infty e^{-2x}/(x+s)\,dx=e^{2s}E_1(2s)\), with \(E_1\) the exponential integral. Integration by parts gives \(\int_0^\infty e^{-2x}/(x+s)^2dx=1/s-2e^{2s}E_1(2s)\). Hence

\[
\frac{\sigma^2}{\sigma_0^2}=4s^2\left[(1+2s)e^{2s}E_1(2s)-1\right].
\]

The factor is 0.751 here, so the rms falls to \(1.301\sqrt{0.751}=1.13\) meV. Two limits help in choosing the setting:

- For large \(s\), \(s^2/(x+s)^2\approx1-2x/s\), and \(x\) has mean 1. So \(\sigma\approx\sigma_0(1-1/q_sd)\).
- For small \(s\), \(E_1(2s)\approx-\gamma-\ln2s\), with \(\gamma\) Euler's constant. So \(\sigma^2\approx(n_d/2\pi)(e^2/2\varepsilon)^2[\ln(1/2q_sd)-\gamma-1]\). It grows without bound as screening is removed, and an unscreened calculation depends on the cell size.

Choose finite \(q_s\) for numerical work. The strong limit is useful as an estimate and as a check of normalization.

## Generating the potential

For a periodic square cell of side \(L\) with node spacing \(h\):

1. Assign each of the \(N\) donors to a random grid node, allowing repeated nodes, and count the donors on each node.
2. Fourier transform the counts and multiply by \(-w(q)\).
3. Set the \(\mathbf q=0\) component to zero, so that energies are measured from the cell average.
4. Apply the inverse transform. If it contains the usual division by the number of nodes, divide the result by \(h^2\), since \(L^{-2}\) is \(h^{-2}\) divided by that number.

**Grid.** Random nodes also give \(\langle|\rho_{\mathbf q}|^2\rangle=N\) for every nonzero mode on the grid, so rounding to nodes does not bias the ensemble variance of these modes. What is lost lies beyond \(q=\pi/h\). In the strong limit the variance share above a wave vector \(Q\) is

\[
4d^2\int_Q^\infty q\,e^{-2qd}dq=(1+2Qd)e^{-2Qd}.
\]

For \(h=d/2\) this is about \(5\times10^{-5}\), which is sufficient for the rms. If donor coordinates are prescribed, rounding does alter that particular potential; then evaluate \(\rho_{\mathbf q}\) from the actual coordinates.

**Cell.** The omitted \(\mathbf q=0\) term would have contributed \(n_d/(D^2L^2)\), a fraction \(8\pi d^2/L^2\) of \(\sigma_0^2\). Overlap with periodic images is a smaller correction. It follows from the autocorrelation, whose spectrum is \(n_de^{-2qd}/D^2\). This is the transform pair above with \(d\) replaced by \(2d\), so

\[
\frac{C(r)}{C(0)}=\left(1+\frac{r^2}{4d^2}\right)^{-3/2}.
\]

In the strong limit the potential is correlated over a distance set by the spacer: \(C\) halves at \(r\approx1.5d\), or 46 nm here. Finite screening lengthens this to 53 nm. Summed over all periodic images, the strong-limit \(C(r)\) adds a fraction of about \(9(2d/L)^3\) to the variance.

**Number of cells.** The variance measured in one cell is a sum over donor pairs. With the mean removed and \(N\) fixed, the terms with \(j=k\) do not fluctuate and different pairs are uncorrelated. For large \(N\), the variance of this sum is \((2/L^2)\int C^2d^2r\). With \(u=r^2/4d^2\),

\[
\int\frac{C^2}{C(0)^2}d^2r=4\pi d^2\int_0^\infty\frac{du}{(1+u)^3}=2\pi d^2 .
\]

In the strong limit the relative standard deviation of the cell variance is therefore \(2\sqrt\pi\,d/L\); with the finite \(q_s\) used here it is about 15% larger. That of the rms is half as large, and averaging \(M\) cells divides it by \(\sqrt M\).

## The worked ensemble

The example uses \(L=2008\) nm, \(256\times256\) nodes, 12100 donors and 300 realizations. The first four strong-screening potentials have rms values of 1.29, 1.24, 1.29 and 1.25 meV. This spread is expected: the formula gives a scatter of 5.3% in the variance, and the ensemble shows 5.1%.

The missing \(\mathbf q=0\) term removes 0.56% of the variance, which lowers the expected rms from 1.301 to 1.298 meV. The ensemble gives \(1.297\pm0.002\) meV. With finite \(q_s\) it gives 1.123 meV, against 1.128 meV for an infinite cell. The same absolute loss \(n_d/(D^2L^2)\) accounts for most of this difference, since \(w(0)=1/D\) in both models.

One potential was also compared at 30 points with a direct sum of \(U_1\) over all donors and their images up to four cells away in each direction. After the mean over the points was subtracted from each set, the largest difference was \(5\times10^{-5}\) meV. This tests the transform and its normalization.

The donors do not produce Gaussian noise. Third central moments of independent contributions add, so for a large cell

\[
\langle U^3\rangle=n_d\int U_1^3d^2r
=-\frac{n_d}{28\pi^2D^3d^4},
\]

where \(\int_0^\infty r\,dr/(r^2+d^2)^{9/2}=1/7d^7\) was used. Division by \(\sigma_0^3\) gives the skewness

\[
-\frac{(8\pi)^{3/2}}{28\pi^2d\sqrt{n_d}}=-0.277,
\]

and the ensemble gives \(-0.280\). Deep wells are more likely than equally high hills. A generator that fills the modes with Gaussian random numbers can reproduce the variance and the autocorrelation but not this asymmetry. Place actual donors if the tails matter.

## When linear screening fails

In the local zero-temperature description with one occupied subband, \(n=D(E_F-U)\) is linear in \(U\) until the gas is depleted at \(U=E_F\). With electron density \(n_e=n_d\), \(E_F=n_e/D=10.7\) meV. The highest strong-screening potential in the 300 cells is 5.0 meV and the lowest is \(-8.3\) meV, so no region is depleted. In the deepest of these strong-screening wells, however, the local Fermi energy \(E_F-U\) reaches 19 meV. Finite screening and layer thickness make the wells shallower, but with little depletion charge the local Fermi energy, about 16 meV in the deepest wells, can still exceed the spacing to the second subband, and the one-subband response then fails there. The spacing grows with the local density; in a Hartree estimate the crossing needs a depletion charge below about \(3\times10^{10}\) cm⁻², and with local exchange and correlation below about \(1\times10^{10}\) cm⁻².

The general measure is

\[
\frac{\sigma_0}{E_F}=\frac{\sqrt{n_d/8\pi}}{n_ed},
\]

which is 0.12 here. If a gate much farther away than \(d\) lowers \(n_e\) while \(n_d\) and \(d\) stay fixed, the ratio reaches 1 near \(n_e=3.6\times10^{10}\) cm⁻². Well before that point, replace the linear filter by a self-consistent solution.

The Thomas-Fermi form also needs wave vectors below \(2k_F\), the range in which the static response of a two-dimensional free-electron gas at zero temperature equals \(D\). Here \(k_F=0.137\) nm⁻¹, and the variance share above \(2k_F\) is about \(10^{-6}\). Mobility weights the wave vectors differently. Elastic scattering through an angle \(\theta\) has \(q=2k_F\sin(\theta/2)\), which never exceeds \(2k_F\), and the momentum-loss factor \(1-\cos\theta=q^2/2k_F^2\) favours larger \(q\) than the rms does. For these remote donors, \(e^{-2qd}\) still keeps most of the scattering at small angles.

## Layer thickness

If \(d\) is the spacer measured to the interface, the electrons lie farther away than \(d\). Take the Fang-Howard density \(p(z)=\tfrac12b^3z^2e^{-bz}\), with \(z\) now measured from the interface into the GaAs. Averaging the donor potential over it multiplies \(e^{-qd}\) by

\[
P=\int_0^\infty p\,e^{-qz}dz=\left(1+\frac qb\right)^{-3}.
\]

The electrons' own potential is multiplied by \(G=\iint p(z)p(z')e^{-q|z-z'|}dz\,dz'\). Let \(a=1+q/b\). Taking twice the region \(z>z'\), with \(t=bz'\), the inner integral leaves

\[
G=\frac12\int_0^\infty t^2e^{-2t}\left(\frac{t^2}{a}+\frac{2t}{a^2}+\frac2{a^3}\right)dt
=\frac{3a^2+3a+2}{8a^3}.
\]

Repeating the screening algebra gives \(w=(e^2/2\varepsilon)\,e^{-qd}P/(q+q_sG)\).

To find \(b\), minimize the energy per electron. The kinetic part is \(\hbar^2b^2/8m\). Without depletion charge, the field at \(z\) is proportional to the electron fraction beyond it, \(S=e^{-bz}(1+bz+b^2z^2/2)\). Since \(\int_0^\infty S^2dz=33/16b\), the field energy per electron is \((e^2n_e/2\varepsilon)(33/16b)\). Setting the derivative of the sum to zero gives

\[
b^3=\frac{33}{4}\,\frac{m}{\hbar^2}\,\frac{e^2}{2\varepsilon}\,n_e .
\]

Here \(b=0.248\) nm⁻¹, and the mean depth \(3/b\) is 12 nm. The rms drops from 1.13 to 0.97 meV if the layer keeps its shape. In a Hartree estimate, letting the shape respond to the donors lowers the rms by a further 1 to 2% for depletion charges up to about \(5\times10^{10}\) cm⁻², and by less for larger ones. The Fang-Howard form assumes an infinite barrier; penetration into a barrier of 250 meV moves the electrons about 1.6 nm toward the donors and raises the rms by about 4%. Depletion charge, left out here, would make the layer thinner. In a Hartree estimate, some of it is also needed to keep the second subband empty at this density. A finite-difference solution of the coupled Poisson and response equations at \(q=0.04\) nm⁻¹, with the same fixed layer shape, supports the algebra of both filters: it gives \(-893.99\) meV nm² for the sheet and \(-712.55\) for the thick layer, against \(-893.98\) and \(-712.56\) from the formulas.

Use this option when \(d\) is an interface distance. If \(d\) already includes the electron depth, applying \(P\) as well counts that depth twice. A sheet at the mean depth is only a rough substitute for the thick layer: with \(d=42\) nm it gives 0.84 meV instead of 0.97 meV, mainly because it omits the weaker screening described by \(G\).

## Temperature and exchange

At temperature \(T\), \(n_e=DkT\ln(1+e^{\mu/kT})\), so \(dn_e/d\mu=D/(1+e^{-\mu/kT})\). Since \(e^{\mu/kT}=e^{E_F/kT}-1\), with \(E_F=n_e/D\),

\[
q_s(T)=q_s\left(1-e^{-E_F/kT}\right).
\]

For a sheet of fixed density and one occupied subband, the rms is 1.13 meV at 4.2 K, 1.37 meV at 77 K and 2.73 meV at 300 K. The zero-temperature setting is thus unsuitable at room temperature. The one-subband assumption needs checking already at 77 K: there \(kT=6.6\) meV, while a Hartree estimate of the subband spacing at this density is about 17 meV for a depletion charge of \(5\times10^{10}\) cm⁻², and less for a smaller one. A local exchange-correlation potential raises this spacing by about 3 meV.

Exchange changes the effective one-electron potential. In each spin state the density matrix is \(k_FJ_1(k_Fr)/2\pi r\), with \(J_1\) the Bessel function. Using \(\int_0^\infty J_1^2(x)/x^2dx=4/3\pi\), the exchange energy per area is \(-(e^2/4\pi\varepsilon)(2/3\pi^2)(2\pi n_e)^{3/2}\). Its second density derivative is \(f_x=-(e^2/4\pi\varepsilon)(2/k_F)\). Adding \(f_x\delta n_{\mathbf q}\) to \(U_{\mathbf q}\) and again setting \(\delta n_{\mathbf q}=-DU_{\mathbf q}\) changes the denominator:

\[
q+q_s\;\to\;q(1-g)+q_s,\qquad g=-Df_x=\frac{q_s}{\pi k_F}.
\]

With \(g=0.46\), the sheet rms rises from 1.13 to 1.20 meV. The correction disappears for a distant donor layer, \(\pi k_Fd\gg1\), where only small \(q\) matter. Increasing \(q_s\) alone does not remove it, because \(g\) grows in proportion. This local estimate omits correlation. It also needs care at low electron density: for \(g>1\), here below about \(6\times10^{10}\) cm⁻², the new denominator vanishes at \(q=q_s/(g-1)\). This lies above \(\pi k_F\), where the local response no longer holds, so do not use the formula beyond \(2k_F\).

## The donor-distribution setting

Independence is the most consequential assumption tested here. As a contrasting case, place one donor at random in each square of side \(a=n_d^{-1/2}=18.3\) nm. Averaging a donor's phase over its square gives, up to a phase, \(F=\operatorname{sinc}(q_xa/2)\operatorname{sinc}(q_ya/2)\), with \(\operatorname{sinc}y=\sin y/y\). The independent displacements give \(\langle|\rho_{\mathbf q}|^2\rangle=N(1-F^2)\). The remaining coherent sum over squares is nonzero only at nonzero reciprocal vectors of the square lattice, where \(F=0\).

For small \(q\), \(1-F^2\approx q^2a^2/12\). The strong-screening weight has \(\langle q^2\rangle=3/2d^2\), so

\[
\sigma_{\rm ord}\approx\sigma_0\frac{a}{\sqrt8\,d}=\frac{1}{8\sqrt\pi\,Dd^2}.
\]

In this approximation the donor density cancels. The estimate is 0.28 meV; the full formula gives 0.271 meV and twelve simulated cells give 0.270 meV. At the same density and spacer, order has reduced the rms nearly fivefold.

## Setting the model beside a real heterostructure

The mass, permittivity, density and spacer are rough typical values for a modulation-doped GaAs/AlGaAs structure used at low temperature. For such a device, 1.3 meV is the strong-screening estimate for random donors, and layer thickness and finite screening together bring it to about 1.0 meV. The assumption most open to doubt is independence: if charge can move among donor sites during cooling, repulsion favours a more even arrangement. The ordered case shows that order can lower the number severalfold. It is not a lower limit, since a more regular arrangement can reduce the rms further, and it is not a prediction for a given wafer. The corrections above are separate estimates and should not be multiplied together.

Doping is often spread over a thickness \(w_d\) beyond the spacer. For independent donors in the strong limit, the variances of thin slices add, and averaging \(1/z^2\) from \(d\) to \(d+w_d\) replaces \(d^2\) by \(d(d+w_d)\). Enter the density of charged donors, since neutral ones do not contribute to this potential. If some donors are negatively charged, as DX centres in AlGaAs can be, count both signs: for independent positions their variances add. The permittivity step at the interface and background impurities are left out.

The complete values are in the numerical output below.

## Calculated quantities

```
effective mass ratio            0.067
relative permittivity           12.9
donor density                   3.00e+11 cm^-2
donor density                   0.0030 nm^-2
electron density                3.00e+11 cm^-2
spacer d                        30.0 nm
hbar^2/m                        1137.3 meV nm^2
1/D = pi hbar^2/m               3573.0 meV nm^2
e^2/(2 eps)                     701.4 meV nm
screening wave vector q_s       0.1963 nm^-1
q_s d                           5.889
Fermi energy                    10.72 meV
Fermi wave vector               0.1373 nm^-1
cell side L                     2008.3 nm
grid nodes per side             256
node spacing                    7.845 nm
donors per cell                 12100
realizations                    300
rms, strong-screening formula   1.3012 meV
rms, formula for finite cell    1.2976 meV
rms, Fourier ensemble           1.2969 meV
standard error of ensemble rms  0.0019 meV
rms, first four realizations    1.292 1.239 1.293 1.246 meV
variance lost with q=0          0.561 %
variance scatter, ensemble      5.12 %
variance scatter, formula       5.30 %
largest gap to direct sum       5.4e-05 meV
highest potential in ensemble   5.00 meV
lowest potential in ensemble    -8.25 meV
autocorrelation at  31.38 nm    0.6945 ensemble, 0.6958 formula
autocorrelation at  62.76 nm    0.3271 ensemble, 0.3300 formula
autocorrelation at 125.52 nm    0.0748 ensemble, 0.0802 formula
skewness, ensemble              -0.280
skewness, formula               -0.277
Poisson solver, sheet, q=0.04/nm -893.99 meV nm^2
formula, sheet, q=0.04/nm       -893.98 meV nm^2
Poisson solver, thick layer     -712.55 meV nm^2
formula, thick layer            -712.56 meV nm^2
finite-screening variance factor 0.7511
rms, finite screening, formula  1.1277 meV
rms, finite screening, ensemble 1.1231 meV
Fang-Howard b                   0.2481 nm^-1
mean electron depth 3/b         12.09 nm
rms, finite screening + thickness 0.9705 meV
at   4.2 K: q_s factor 1.0000, sheet rms 1.1277 meV
at  77.0 K: q_s factor 0.8012, sheet rms 1.3665 meV
at 300.0 K: q_s factor 0.3394, sheet rms 2.7311 meV
exchange parameter g            0.4551
rms, finite screening + exchange 1.1969 meV
variance share beyond 2k_F      1.22e-06
donor cell side, ordered case   18.26 nm
rms, ordered donors, simulation 0.2704 meV
rms, ordered donors, formula    0.2712 meV
```
